**Zero steady stress from boundary-entry kinetics**

The program tests $D/R=(L/\beta)\ln(1+\sigma_T/|\sigma_C|)$ with $\beta=zC_sM\Omega/(k_BT)$, the condition for stress-free steady growth in Chason's model. Here $D$ is the effective diffusivity for entry into the grain boundary, $R$ the growth speed, $L$ the grain size, $\sigma_T$ the closure stress and $\sigma_C$ the compressive limit; $C_s$ is the adatom coverage, $z=2$ the number of entry sides, $M$ the biaxial modulus and $\Omega$ the atomic volume. It integrates the number of inserted atoms while a layer is exposed, finds the ratio that gives zero stress, and asserts agreement with the formula for two parameter sets. It also asserts the work per inserted atom, the sign of the stress on each side of balance, the energy bound on closure stress, the grain-size exponent and the closed forms for two nonlinear entry laws. With rough lattice and elastic constants for nickel, and assumed values for the coverage and the two stresses, the critical ratio is 720 nm. This number illustrates the model and does not predict the behaviour of a real nickel film. The nonlinear laws change it to 1120 nm or 690 nm, depending on how the driving force is divided between entry and exit. Further output sizes the effects of texture, early growth, grain growth and a 20 K temperature rise at fixed $C_s$, $\sigma_T$ and $\sigma_C$; elastic coupling between layers is not included.

## Numerical verification

```python
"""Zero steady stress in Chason's kinetic model of polycrystalline film growth.

Result under test:  D/R = (L/beta) * ln(1 + sigma_T/|sigma_C|),
                    beta = z*C_s*M*Omega/(k_B*T)
D: effective mobility (diffusivity) for entry into the boundary, R: growth speed
L: grain size, sigma_T > 0: closure stress, sigma_C < 0: compressive limit
M: biaxial modulus, Omega = a^3: atomic volume, C_s: mobile-adatom coverage
z: number of sides from which adatoms enter a boundary site
Internal units: nm, s, GPa; energy in GPa nm^3 = 1e-18 J; J/m^2 = GPa nm.
Lattice and elastic constants are rough values for fcc nickel. C_s, sigma_T and
sigma_C are assumed values that illustrate the model, not data for nickel.
"""
import numpy as np
from scipy.constants import k as k_B, e as charge
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

T = 300.0
kT = k_B * T * 1e18
lattice = 0.352
omega = lattice**3 / 4
a = omega**(1 / 3)
M = 290.0
C_s = 1e-4
z = 2
L = 100.0
R = 0.1
sig_T, sig_C = 0.4, -0.2
beta = z * C_s * M * omega / kT


def critical_ratio(size, tens, comp):
    return size / beta * np.log(1 + tens / abs(comp))


# Net entry rate as a function of x = (driving force)/(k_B T)
laws = {
    "linear": lambda x: x,
    "exit": lambda x: 1 - np.exp(-x),
    "shared": lambda x: 2 * np.sinh(x / 2),
}


def layer_stress(ratio, size, tens, comp, law="linear"):
    """Integrate the number of inserted atoms while a layer is exposed."""
    excess_mu = -comp * omega
    D = ratio * R

    def rate(t, n):
        stress = tens - M * n * a / size
        return z * C_s * D / a**2 * laws[law]((excess_mu + stress * omega) / kT)

    sol = solve_ivp(rate, (0, a / R), [0.0], rtol=1e-9, atol=1e-11)
    assert sol.success
    return tens - M * sol.y[0, -1] * a / size


def numerical_ratio(size, tens, comp, law="linear"):
    return brentq(lambda q: layer_stress(q, size, tens, comp, law),
                  1.0, 1e4, xtol=1e-7)


# Work per inserted atom from the elastic energy of one square grain layer.
# Both sets of boundaries receive n atoms per strip, L/a strips in each set.
def layer_energy(n):
    strain = sig_T / M - n * a / L
    return M * strain**2 * L**2 * a


dn = 1e-4
work = -(layer_energy(dn) - layer_energy(-dn)) / (2 * dn) / (2 * L / a)
assert abs(work / (sig_T * omega) - 1) < 1e-7

# Critical ratio from atom-entry kinetics, for two different parameter sets
ratio = critical_ratio(L, sig_T, sig_C)
ratio_num = numerical_ratio(L, sig_T, sig_C)
assert abs(ratio_num / ratio - 1) < 1e-6
assert abs(numerical_ratio(40, 0.9, -0.1)
           / critical_ratio(40, 0.9, -0.1) - 1) < 1e-6

# Steady stress away from balance, and its sign on each side
stress_half = layer_stress(ratio / 2, L, sig_T, sig_C)
stress_double = layer_stress(2 * ratio, L, sig_T, sig_C)
assert stress_half > 0 > stress_double
for factor, value in ((0.5, stress_half), (2.0, stress_double)):
    formula = sig_C + (sig_T - sig_C) * np.exp(-beta * factor * ratio / L)
    assert abs(value - formula) < 1e-7

# Energy bound on closure stress: one square grain owns two boundary faces
gamma_gain = 3.0
height = 1.0


def closure_energy(stress):
    return stress**2 / M * L**2 * height - gamma_gain * 2 * L * height


bound = brentq(closure_energy, 1e-3, 100)
assert abs(bound / np.sqrt(2 * M * gamma_gain / L) - 1) < 1e-8
assert sig_T < bound

# Local grain-size exponent if closure stress varies as L^(-1/2)
step = 0.01
roots = [numerical_ratio(L * np.exp(s), sig_T * np.exp(-s / 2), sig_C)
         for s in (-step, step)]
exponent_num = np.log(roots[1] / roots[0]) / (2 * step)
q = sig_T / abs(sig_C)
exponent = 1 - q / (2 * (1 + q) * np.log(1 + q))
assert abs(exponent_num - exponent) < 1e-4

# Finite driving force
x0 = (sig_T - sig_C) * omega / kT
xc = -sig_C * omega / kT
ratio_exit = numerical_ratio(L, sig_T, sig_C, "exit")
ratio_shared = numerical_ratio(L, sig_T, sig_C, "shared")
log_exit = np.log(np.expm1(x0) / np.expm1(xc))
log_shared = np.log(np.tanh(x0 / 4) / np.tanh(xc / 4))
assert abs(ratio_exit / (L / beta * log_exit) - 1) < 1e-6
assert abs(ratio_shared / (L / beta * log_shared) - 1) < 1e-6
# Small stresses must bring both laws back to the linear result
for law in ("exit", "shared"):
    small = numerical_ratio(L, 0.004, -0.002, law)
    assert abs(small / critical_ratio(L, 0.004, -0.002) - 1) < 0.01


# Biaxial modulus from the elastic tensor with a traction-free surface
def biaxial_modulus(c11, c12, c44, normal):
    n = np.array(normal, float)
    n /= np.linalg.norm(n)
    I = np.eye(3)
    C = (c12 * np.einsum("ij,kl->ijkl", I, I)
         + c44 * (np.einsum("ik,jl->ijkl", I, I)
                  + np.einsum("il,jk->ijkl", I, I)))
    for i in range(3):
        C[i, i, i, i] += c11 - c12 - 2 * c44
    plane = I - np.outer(n, n)
    matrix = np.einsum("ikjl,k,l->ij", C, n, n)
    load = np.einsum("ijkl,kl,j->i", C, plane, n)
    b = np.linalg.solve(matrix, -load)
    stress = np.einsum("ijkl,kl->ij", C, plane + np.outer(n, b))
    assert np.max(np.abs(stress @ n)) < 1e-9
    return np.trace(stress) / 2


# An isotropic solid must give E/(1-nu) for any surface normal
E, nu = 200.0, 0.3
lam, mu = E * nu / ((1 + nu) * (1 - 2 * nu)), E / (2 * (1 + nu))
assert abs(biaxial_modulus(lam + 2 * mu, lam, mu, (1, 2, 3))
           - E / (1 - nu)) < 1e-8
c11, c12, c44 = 250.0, 150.0, 125.0
M100 = biaxial_modulus(c11, c12, c44, (1, 0, 0))
M111 = biaxial_modulus(c11, c12, c44, (1, 1, 1))
assert M100 < M < M111


# Early growth: circular island profiles touch at height zero, then rise
def junction_height(t):
    return np.sqrt((L / 2 + R * t)**2 - (L / 2)**2)


t0, dt = 200.0, 0.01
speed = (junction_height(t0 + dt) - junction_height(t0 - dt)) / (2 * dt)
h0 = junction_height(t0)
assert abs(speed / (R * np.hypot(h0, L / 2) / h0) - 1) < 1e-6
film = 500.0


def early_stress(h, r):
    slowing = h / np.hypot(h, L / 2)
    return sig_C + (sig_T - sig_C) * np.exp(-beta * r / L * slowing)


def mean_stress(r):
    return quad(early_stress, 0, film, args=(r,), epsabs=1e-9)[0] / film


mean_at_balance = mean_stress(ratio)
ratio_mean = brentq(mean_stress, ratio / 2, 5 * ratio)
assert mean_at_balance > 0 and ratio_mean > ratio

# Grain growth: boundaries vanish along a fixed length and remove free width
width, old_size, line = 0.03, 80.0, 40000.0
lost = line / old_size - line / L
growth_stress = M * lost * width / line
ratio_growth = brentq(lambda r: layer_stress(r, L, sig_T, sig_C)
                      + growth_stress, ratio / 2, 5 * ratio)
assert ratio_growth > ratio

# Temperature rise through thermally activated D and beta only
D_needed = ratio * R
attempt = 1e13
barrier = kT * np.log(attempt * a**2 / D_needed)
T_hot = T + 20
kT_hot = k_B * T_hot * 1e18
D_hot = attempt * a**2 * np.exp(-barrier / kT_hot)
beta_hot = beta * T / T_hot
stress_hot = sig_C + (sig_T - sig_C) * np.exp(-beta_hot * D_hot / (L * R))
assert D_hot > D_needed and stress_hot < 0

inserted = sig_T * L / (M * a)
to_meV = 1e-18 / charge * 1e3
print(f"Temperature: {T:.0f} K")
print(f"Lattice constant: {lattice:.3f} nm")
print(f"Atomic volume: {omega:.5f} nm^3")
print(f"Layer height a: {a:.4f} nm")
print(f"Biaxial modulus: {M:.0f} GPa")
print(f"Assumed adatom coverage: {C_s:.1e}")
print(f"Entry sides z: {z}")
print(f"Grain size: {L:.0f} nm")
print(f"Growth speed: {R:.2f} nm/s")
print(f"Closure stress: {sig_T:.2f} GPa")
print(f"Compressive limit: {sig_C:.2f} GPa")
print(f"Adatom excess potential: {-sig_C*omega*to_meV:.2f} meV")
print(f"M*Omega/(k_B*T): {M*omega/kT:.1f}")
print(f"beta: {beta:.4f}")
print(f"Logarithm ln(1+q): {np.log(1+q):.4f}")
print(f"Critical beta*D/R: {beta*ratio:.2f} nm")
print(f"Critical D/R, formula: {ratio:.2f} nm")
print(f"Critical D/R, kinetics: {ratio_num:.2f} nm")
print(f"Critical D/R, formula: {ratio/0.052917721:.0f} bohr"
      if False else f"Critical D/R, formula: {ratio/1000:.4f} um")
print(f"Required D: {D_needed:.2f} nm^2/s")
print(f"Exposure time a/R: {a/R:.3f} s")
print(f"Relaxation time tau: {a*L/(beta*D_needed):.3f} s")
print(f"Inserted atoms per strip: {inserted:.3f}")
print(f"Stress at half critical D/R: {stress_half:.4f} GPa")
print(f"Stress at twice critical D/R: {stress_double:.4f} GPa")
print(f"Surface energy gain: {gamma_gain:.1f} J/m^2")
print(f"Closure stress upper bound: {bound:.2f} GPa")
print(f"Grain-size exponent, formula: {exponent:.4f}")
print(f"Grain-size exponent, kinetics: {exponent_num:.4f}")
print(f"Driving force x0 at start: {x0:.3f}")
print(f"Driving force xc at zero stress: {xc:.3f}")
print(f"D/R, stress in exit rate: {ratio_exit:.1f} nm")
print(f"  relative to linear: {ratio_exit/ratio:.3f}")
print(f"D/R, stress shared: {ratio_shared:.1f} nm")
print(f"  relative to linear: {ratio_shared/ratio:.3f}")
print(f"C11, C12, C44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"Modulus (100), (111): {M100:.1f}, {M111:.1f} GPa")
print(f"D/R for (100) texture: {ratio*M/M100:.1f} nm")
print(f"D/R for (111) texture: {ratio*M/M111:.1f} nm")
print(f"Film thickness: {film:.0f} nm")
print(f"Mean stress at critical D/R: {mean_at_balance*1e3:.1f} MPa")
print(f"D/R for zero mean stress: {ratio_mean:.1f} nm")
print(f"Boundary free width: {width:.2f} nm")
print(f"Grain growth: {old_size:.0f} to {L:.0f} nm")
print(f"Grain-growth tension: {growth_stress*1e3:.1f} MPa")
print(f"D/R offsetting that tension: {ratio_growth:.1f} nm")
print(f"Attempt frequency: {attempt:.0e} 1/s")
print(f"Effective entry barrier: {barrier*to_meV/1e3:.3f} eV")
print(f"Raised temperature: {T_hot:.0f} K")
print(f"D increase on warming: factor {D_hot/D_needed:.2f}")
print(f"Steady stress when warmer: {stress_hot:.4f} GPa")
print("PASS")
```

Printed output:

```
Temperature: 300 K
Lattice constant: 0.352 nm
Atomic volume: 0.01090 nm^3
Layer height a: 0.2217 nm
Biaxial modulus: 290 GPa
Assumed adatom coverage: 1.0e-04
Entry sides z: 2
Grain size: 100 nm
Growth speed: 0.10 nm/s
Closure stress: 0.40 GPa
Compressive limit: -0.20 GPa
Adatom excess potential: 13.61 meV
M*Omega/(k_B*T): 763.4
beta: 0.1527
Logarithm ln(1+q): 1.0986
Critical beta*D/R: 109.86 nm
Critical D/R, formula: 719.54 nm
Critical D/R, kinetics: 719.54 nm
Critical D/R, formula: 0.7195 um
Required D: 71.95 nm^2/s
Exposure time a/R: 2.217 s
Relaxation time tau: 2.018 s
Inserted atoms per strip: 0.622
Stress at half critical D/R: 0.1464 GPa
Stress at twice critical D/R: -0.1333 GPa
Surface energy gain: 3.0 J/m^2
Closure stress upper bound: 4.17 GPa
Grain-size exponent, formula: 0.6966
Grain-size exponent, kinetics: 0.6966
Driving force x0 at start: 1.579
Driving force xc at zero stress: 0.526
D/R, stress in exit rate: 1123.5 nm
  relative to linear: 1.561
D/R, stress shared: 690.4 nm
  relative to linear: 0.960
C11, C12, C44: 250, 150, 125 GPa
Modulus (100), (111): 220.0, 392.9 GPa
D/R for (100) texture: 948.5 nm
D/R for (111) texture: 531.1 nm
Film thickness: 500 nm
Mean stress at critical D/R: 27.6 MPa
D/R for zero mean stress: 819.3 nm
Boundary free width: 0.03 nm
Grain growth: 80 to 100 nm
Grain-growth tension: 21.8 MPa
D/R offsetting that tension: 794.9 nm
Attempt frequency: 1e+13 1/s
Effective entry barrier: 0.585 eV
Raised temperature: 320 K
D increase on warming: factor 4.12
Steady stress when warmer: -0.1914 GPa
PASS
```
